# Van der Waals Attraction of a Slurry Particle to a Flat Surface

## Problem

In chemical-mechanical planarization, abrasive particles must be removed from the wafer after polishing. Consider a smooth silica sphere of radius $R=50$ nm in water, facing a flat silica film. The nearest points of the two surfaces are $D=0.4$ nm apart. The Hamaker constant, which measures the strength of the van der Waals attraction and here already includes the effect of the water, is $A=1.0\times10^{-20}$ J.

(a) Find the van der Waals attraction. (b) Find the work needed to remove the particle against this force alone. (c) Decide whether the answer to (a) can stand for the net force in a charged slurry.

Attraction is counted as positive. The molecular forces are assumed to add pairwise and to act without retardation.

## A tempting solution

Two flat solids at separation $h$ attract with the pressure

$$p(h)=\frac{A}{6\pi h^3}.$$

At $h=D$ this is

$$p(D)=\frac{1.0\times10^{-20}\ \mathrm{J}}{6\pi(0.4\times10^{-9}\ \mathrm{m})^3}=8.29\ \mathrm{MPa}.$$

The gap is tiny compared with the sphere, so the sphere looks locally flat. Multiplying by its projected area gives

$$F_{\rm wrong}=p(D)\,\pi R^2\approx65\ \mathrm{nN}.$$

## Where it fails

The pressure formula is sound, but the gap is $D$ only on the axis. At distance $r$ from the axis, the lower surface of the sphere has risen by $R-\sqrt{R^2-r^2}\approx r^2/(2R)$ for $r\ll R$, so

$$h(r)\approx D+\frac{r^2}{2R}.$$

The gap has doubled at $r=\sqrt{2RD}=6.3$ nm, and the pressure there has fallen by a factor of eight. A small $D/R$ justifies using the flat-surface pressure at each point. It does not justify using the same pressure at every point.

The repair is to integrate the local pressure. Since $dh=r\,dr/R$, the ring area is $2\pi r\,dr=2\pi R\,dh$, and

$$F\approx2\pi R\int_D^\infty\frac{A}{6\pi h^3}\,dh
=2\pi R\,\frac{A}{12\pi D^2}=\frac{AR}{6D^2}.$$

The upper limit may be infinite at leading order because the pressure dies out well inside the sphere's edge. Dividing $F$ by $p(D)$ gives an effective area $\pi RD$, not $\pi R^2$. The tempting answer is therefore too large by the factor $R/D=125$.

## Solution from the molecular forces

The pressure law and the size of the curvature correction both follow from the pair energy $-C/\ell^6$, where $\ell$ is the distance between two molecules. The attractive force is $6C/\ell^7$. Its component normal to the surface is smaller by the factor $\zeta/\ell$, where $\zeta$ is the normal separation.

**One molecule and a half-space.** Let the film have number density $\rho_2$, and put the molecule at height $z$. With $\ell^2=\zeta^2+r^2$,

$$f(z)=\rho_2\int_z^\infty d\zeta\int_0^\infty2\pi r\,dr\,
\frac{6C\zeta}{(\zeta^2+r^2)^4}.$$

Set $v=\zeta^2+r^2$, so that $2r\,dr=dv$. The inner integral becomes

$$6\pi C\zeta\int_{\zeta^2}^\infty v^{-4}dv
=6\pi C\zeta\,\frac{1}{3\zeta^6}=\frac{2\pi C}{\zeta^5}.$$

The remaining integral gives

$$f(z)=2\pi C\rho_2\int_z^\infty\zeta^{-5}d\zeta=\frac{\pi C\rho_2}{2z^4}.$$

If the other solid has density $\rho_1$ and is also flat, the pressure is $\rho_1\int_h^\infty f(z)\,dz=\pi C\rho_1\rho_2/(6h^3)$. With $A=\pi^2C\rho_1\rho_2$, this is the pressure used above.

**The whole sphere.** Cut the sphere into horizontal slices. A slice at height $s$ above the lowest point has squared radius $R^2-(R-s)^2=s(2R-s)$ and lies at height $D+s$ above the film. Multiplying its number of molecules by $f(D+s)$ and summing gives

$$F=\frac A2\int_0^{2R}\frac{s(2R-s)}{(D+s)^4}\,ds.$$

Put $z=D+s$ and $L=D+2R$. Then $s(2R-s)=(z-D)(L-z)=-z^2+(D+L)z-DL$, and the integral is

$$\left[\frac1z-\frac{D+L}{2z^2}+\frac{DL}{3z^3}\right]_D^L.$$

The bracket equals $1/(2L)-D/(6L^2)$ at the upper limit and $1/(2D)-L/(6D^2)$ at the lower. Their difference is

$$\frac{L^3-3DL^2+3D^2L-D^3}{6D^2L^2}
=\frac{(L-D)^3}{6D^2L^2}=\frac{4R^3}{3D^2L^2},$$

because $L-D=2R$. Therefore

$$F=\frac{2AR^3}{3D^2(D+2R)^2}
=\frac{AR}{6D^2}\left(1+\frac{D}{2R}\right)^{-2}.$$

For $D\ll R$ the last factor tends to one. At $D=R$ it is $4/9$, so the simple formula is then more than twice too large. For $D\gg R$ the full formula tends to $2AR^3/(3D^4)$, which is the force on one molecule multiplied by the number of molecules in the sphere. That last limit belongs to the unretarded model; at such distances retardation cannot be ignored in a real system.

### (a) The force

The simple formula gives

$$\frac{AR}{6D^2}=
\frac{(1.0\times10^{-20})(50\times10^{-9})}{6(0.4\times10^{-9})^2}\ \mathrm N
=5.21\times10^{-10}\ \mathrm N.$$

The curvature factor is $0.992$, so the full result is $5.17\times10^{-10}$ N. Both round to **0.52 nN**. Direct numerical integration over the slices also gives 0.517 nN.

The gap matters far more than this correction. With $A$ and $R$ fixed, the force is 0.92 nN at 0.3 nm and 0.33 nN at 0.5 nm.

### (b) The removal work

To integrate the force over the gap, first split it into simple terms. With $L=D+2R$,

$$\frac R{D^2}+\frac R{L^2}-\frac1D+\frac1L
=\frac{R(L^2+D^2)}{D^2L^2}-\frac{2R}{DL}
=\frac{R(L-D)^2}{D^2L^2}=\frac{4R^3}{D^2L^2},$$

so $F$ is $A/6$ times the left-hand side. Integrating from $D$ to infinity gives

$$E=\frac A6\left[\frac RD+\frac R{D+2R}
+\ln\frac D{D+2R}\right].$$

The terms in the bracket are $125$, $0.498$ and $-5.53$. The work is 1.25 eV, or about $49\,k_BT$ at 298 K. In this purely attractive model, thermal energy is small compared with the removal work.

### (c) The charged slurry

Silica in alkaline water carries negative charge, and the ion clouds of the two surfaces repel. Take rough values: an isolated-surface potential of magnitude 50 mV, 10 mmol/L of monovalent salt and a relative permittivity of 78. The Debye length $1/\kappa$ is then 3.0 nm, much larger than the gap.

Treat the ions as points in a mean field. Let $y$ be the magnitude of the potential in units of $k_BT/e$, and let $X$ be $\kappa$ times the distance from the midplane between two equal flat faces. The Poisson–Boltzmann equation is $y''=\sinh y$. Multiplying by $y'$ and integrating from the midplane, where $y=y_m$ and $y'=0$, gives

$$y'^2=2\cosh y-2\cosh y_m
=4\left[\sinh^2(y/2)-m^2\right],\qquad m=\sinh(y_m/2).$$

Substitute $\sinh(y/2)=m\cosh u$. Then $y'=2m\sinh u$, while differentiating the substitution gives $\tfrac12\cosh(y/2)\,y'=m\sinh u\,u'$. Hence $u'=\cosh(y/2)$, and the full gap obeys

$$\kappa h=2\int_0^U\frac{du}{\sqrt{1+m^2\cosh^2u}}.$$

Let $y_0$ be the reduced potential of an isolated face and $q=\sinh(y_0/2)$. If the potential stays fixed on approach, $m\cosh U=q$. If the charge stays fixed, and the field inside the solid is neglected, the slope at the face keeps its isolated value $2q$, so $m\sinh U=q$.

There is no electric field at the midplane, so the repulsive pressure is the excess osmotic pressure there. For a salt number density $n_0$,

$$P=n_0k_BT(e^{y_m}+e^{-y_m}-2)=4n_0k_BT\,m^2.$$

The ring-area argument used earlier gives the repulsion on the sphere as $2\pi R\int_D^\infty P\,dh$, at leading order in curvature. Numerical evaluation gives:

- Fixed potential: repulsion 0.18 nN, leaving a net attraction of 0.34 nN.
- Fixed charge: repulsion 0.48 nN, leaving a net attraction of 0.04 nN.

The answer to (c) is no: 0.52 nN is the van der Waals part, not the net force. In the fixed-charge model the two parts nearly cancel, so modest changes in the inputs could reverse the sign. Lowering $A$ by 7 % is enough to remove the net attraction. The curvature terms left out of the repulsion are not computed here; they are expected to be of relative order $1/(\kappa R)\approx0.06$ or smaller, so no more than about 0.03 nN. The net value of 0.04 nN therefore shows only that the balance is close. Near the axis the gap is narrower than a typical hydrated ion, so for a real slurry these point-ion values are only rough estimates.

## How the model compares with a real particle

The sphere size and the slurry values are illustrative inputs for colloidal silica near an oxide film. The Hamaker constant is a round number on the high side for silica across water, and the attraction is proportional to it. The assumption of smooth, continuous solids is much less secure at 0.4 nm.

To estimate the effect of molecular layers, replace each solid by layers a distance $a$ apart, each at the centre of the slab it represents. The layers of the sphere are taken to follow its surface, so that they face the film locally as parallel planes and the ring-area argument applies. There are $n$ pairs of planes at separation $D+na$. A molecule and a plane at separation $z$ have an energy proportional to $\int_0^\infty2\pi r\,dr/(z^2+r^2)^3=\pi/(2z^4)$, so the attractive energy per area is $(Aa^2/2\pi)\sum_n n/(D+na)^4$. Dividing by the continuum value $A/(12\pi D^2)$ gives

$$\frac{F_{\rm layers}}{F_{\rm continuum}}
=6D^2a^2\sum_{n=1}^{\infty}\frac{n}{(D+na)^4}$$

at leading order in $D/R$. The volume per SiO$_2$ unit at a rough density of 2200 kg/m³ gives $a=0.36$ nm and a ratio of 0.76. With $A$ held fixed, the attraction falls to about 0.39 nN. This is an estimate, since it depends on where the surface of a layered solid is placed and on how the layers lie. Suppose instead that the sphere is cut into flat planes parallel to the film. Plane $i$ then has area $2\pi R(i-\tfrac12)a$ near the bottom of the sphere, two planes at separation $z$ attract with pressure $2Aa^2/(\pi z^5)$, and $\sum_{i=1}^n(i-\tfrac12)=n^2/2$. The ratio becomes $12D^2a^3\sum_n n^2/(D+na)^5\approx0.92$, or about 0.47 nN.

Roughness can matter more. If an asperity holds the sphere 0.5 nm farther away, the attraction of the main body drops to 0.10 nN; the asperity's own attraction is not included. By contrast, if 0.4 nm is the gap before the solids deform, elastic bulging of the two silica surfaces raises the force by at most about 0.8 %. This bound applies the narrowing at the centre, where it is greatest, to the whole gap; the program's line for the elastic force increase prints this bound. Ultraviolet fluctuations gain a phase of about 0.07 rad in a round trip across the gap, which suggests weak retardation of the force at this gap but is not a computed correction. The phase grows in proportion to the gap, so the work in (b), which includes wider gaps, is more exposed to retardation than the force in (a). The buoyant weight is smaller than the attraction by a factor of about $8\times10^7$.

Hydration forces, salt screening of the static part of $A$, pad load and liquid flow are not sized here. The value 0.52 nN therefore describes the stated smooth-sphere model, and a cleaning force for a real wafer cannot be set from it alone. The numerical output lists the values behind these estimates.

## Values computed for the example and the checks

```
Sphere radius: 50.0 nm
Surface gap: 0.40 nm
Hamaker constant: 1.00e-20 J
Temperature: 298.15 K
Simple attraction: 0.5208 nN
Full attraction: 0.5167 nN
Full attraction converted: 5.1669e-10 N
Slice-quadrature attraction: 0.5167 nN
Full/simple ratio at working gap: 0.99205 (1)
Full/simple ratio at D=R: 0.4444 (1)
Binding energy: 1.248 eV
Binding energy / kT: 48.6 (1)
Peak local attraction pressure: 8.289 MPa
Parabolic-gap width sqrt(2RD): 6.325 nm
Attraction at 0.3 nm gap: 0.9204 nN
Attraction at 0.5 nm gap: 0.3300 nN
Rough surface potential magnitude: 50 mV
Rough monovalent salt: 10 mmol/L
Rough water relative permittivity: 78 (1)
Debye length: 3.032 nm
Repulsion, fixed potential: 0.177 nN
Attraction minus repulsion, fixed potential: 0.339 nN
Repulsion, fixed charge: 0.480 nN
Attraction minus repulsion, fixed charge: 0.037 nN
Rough silica density: 2200 kg/m^3
Silica molar mass: 60.08 g/mol
Silica formula-unit spacing: 0.357 nm
Layered/continuum force ratio: 0.757 (1)
Asperity height: 0.50 nm
Attraction with asperity: 0.1011 nN
Rough silica Young modulus: 72 GPa
Rough silica Poisson ratio: 0.17 (1)
Contact modulus: 37.07 GPa
Elastic central approach: 0.00167 nm
First-order elastic force increase: 0.83 %
Rough ultraviolet angular frequency: 2.0e+16 rad/s
Rough water refractive index: 1.33 (1)
Retardation round-trip phase: 0.0710 rad
Rough water density: 1000 kg/m^3
Buoyant particle weight: 6.162e-09 nN
Attraction / buoyant weight: 8.386e+07 (1)
```
